# Rf voltage division between a quartz plate and a plasma sheath

## Problem

A quartz plate of thickness \(d=5\) mm and relative permittivity \(\varepsilon=3.8\) lies on a flat metal electrode. Above it is a plasma, separated from the quartz by a sheath of mean width \(s=5\) mm. An rf voltage of amplitude \(V_0=500\) V and frequency 13.56 MHz is applied between the metal and the plasma edge. The plasma is argon at 3 mTorr and 300 K, with an electron temperature of 3 eV.

(a) Treat quartz and sheath as parallel-plate capacitors in series, the sheath having the permittivity of vacuum. What fraction of the applied rf voltage reaches the sheath?

(b) Find the capacitances per unit area and the rf current density.

(c) The quartz surface charges until it draws no net current. Find the mean voltage across the sheath and the mean ion energy, with the plate and without it.

(d) How does the fraction change if the voltage is measured across a whole reactor with a second, equal sheath, or if the applied amplitude is halved or doubled?

(e) Estimate the effect of the moving sheath edge, of the particle currents and of the plasma bulk.

The algebra uses Hartree atomic units: the electron mass and the elementary charge are 1, and Gauss's law reads \(d(\varepsilon E)/dx=4\pi\rho\). Temperatures \(T\) are energies. Numbers are in laboratory units.

## Solution

### (a) The voltage division

Let the plate be much wider than it is thick, so that the fields are uniform and normal to the surfaces, and much smaller than the rf wavelength, so that a potential describes them. Let \(E_q\) and \(E_s\) be the rf field amplitudes in quartz and sheath. Gauss's law across the quartz surface gives

\[
E_s-\varepsilon E_q=4\pi\sigma ,
\]

where \(\sigma\) is the rf part of the free surface charge. A constant surface charge may be present, but it produces only constant fields. If the rf current in the sheath is displacement current, no charge is delivered to the surface at the rf frequency. Then \(\sigma=0\) and

\[
E_q=\frac{E_s}{\varepsilon}.
\]

The voltage amplitudes across the layers are \(V_q=E_qd\) and \(V_s=E_ss\). They are in phase and add up to the applied amplitude:

\[
V_0=E_qd+E_ss=E_s\left(\frac d\varepsilon+s\right).
\]

Dividing \(V_s=E_ss\) by this, and then multiplying numerator and denominator by \(\varepsilon\), gives the fraction

\[
f=\frac{V_s}{V_0}=\frac{s}{s+d/\varepsilon}=\frac{\varepsilon s}{\varepsilon s+d}.
\]

The plate acts like a vacuum gap of width \(d/\varepsilon=5/3.8=1.316\) mm. Hence

\[
f=\frac{5}{5+1.316}=\frac{3.8}{4.8}=0.792 .
\]

The sheath receives \(0.7917\times500=395.8\) V and the quartz the other 104.2 V.

For equal thicknesses \(f=\varepsilon/(1+\varepsilon)\), whatever the common thickness. With \(\varepsilon=1\) the voltage would divide equally. A very thin plate gives \(f\to1\), and a very thin sheath gives \(f\to0\).

The sheath width is the least certain input. Differentiating \(f=s/(s+d/\varepsilon)\) at fixed plate gives

\[
\frac{df}{ds}=\frac{d/\varepsilon}{(s+d/\varepsilon)^2}=\frac{f(1-f)}{s}.
\]

Since \(f(1-f)=0.165\), a 10% error in \(s\) shifts \(f\) by about 0.016. Two decimals are as many as the fraction deserves in practice.

### (b) Capacitances and current

A layer with field \(E\) carries the charge \(\varepsilon E/4\pi\) per unit area on its bounding plates, and its voltage is \(E\) times its thickness. The capacitances per unit area are therefore

\[
C_q=\frac{\varepsilon}{4\pi d},\qquad C_s=\frac1{4\pi s}.
\]

In SI units \(1/4\pi\) becomes \(\varepsilon_0\), which is 0.08854 pF/cm. This gives

\[
C_s=\frac{0.08854}{0.5}=0.177\ \text{pF/cm}^2,\qquad
C_q=3.8\,C_s=0.673\ \text{pF/cm}^2 .
\]

Series capacitors carry equal charge, \(C_qV_q=C_sV_s\). With \(V_q=V_0-V_s\) this becomes \(C_qV_0=(C_q+C_s)V_s\), so

\[
f=\frac{C_q}{C_q+C_s}.
\]

The numerator holds the capacitance of the quartz, not that of the sheath: the smaller capacitance takes the larger voltage.

The series capacitance is \(C=C_qC_s/(C_q+C_s)=0.140\) pF/cm². With \(\omega=2\pi\times13.56\) MHz, the displacement current density has the amplitude

\[
\omega CV_0=5.97\ \text{mA/cm}^2 .
\]

### (c) Self-bias and ion energy

The factor \(f\) divides rf amplitudes. It does not divide the constant voltage across the sheath, which is set by particle currents.

Let \(\phi\) be the potential of the quartz surface relative to the plasma edge. With the rf amplitude from part (a),

\[
\phi(\theta)=-D+fV_0\cos\theta,\qquad \theta=\omega t,
\]

where \(D\) is the mean sheath drop. Let \(n\) be the plasma density at the sheath edge and \(M\) the ion mass. Ions enter with the Bohm speed \(\sqrt{T/M}\) and bring the steady flux \(n\sqrt{T/M}\). Electrons have a Maxwellian distribution with mean speed \(\sqrt{8T/\pi}\) and cross the sheath in a time short compared with the rf period. Where \(\phi<0\), the flux that overcomes the barrier is

\[
\Gamma_e=\frac n4\sqrt{\frac{8T}\pi}\,e^{\phi/T}=n\sqrt{\frac{T}{2\pi}}\,e^{\phi/T}.
\]

Quartz passes no direct current, so the two fluxes have equal averages over a cycle. The average of \(e^{z\cos\theta}\) is the modified Bessel function \(I_0(z)\). Hence

\[
\sqrt{\frac{T}{2\pi}}\,e^{-D/T}I_0\!\left(\frac{fV_0}{T}\right)=\sqrt{\frac TM}.
\]

Solving for \(e^{D/T}\) and taking the logarithm gives

\[
D=T\ln\sqrt{\frac{M}{2\pi}}+T\ln I_0\!\left(\frac{fV_0}{T}\right).
\]

The first term is the drop without rf, 14.0 V for argon at 3 eV. In the second, \(z=395.8/3=132\) is large, so \(I_0(z)\approx e^z/\sqrt{2\pi z}\) and

\[
D\approx14.0+395.8-\frac32\ln(2\pi\times132)
=14.0+395.8-10.1\approx400\ \text{V}.
\]

Since \(D\) exceeds the rf amplitude by about 4 V, \(\phi\) stays negative throughout the cycle, as the electron flux formula requires.

A singly charged ion that crosses the sheath without collisions, and slowly compared with the rf period, gains about 400 eV. For a bare electrode behind a blocking capacitor, with the same 500 V amplitude on its metal, the same formula with \(f=1\) gives 504 eV. At fixed applied amplitude, and for a sheath of fixed capacitance, the plate thus costs the ions about 104 eV, close to the rf amplitude lost in the quartz, because \(D\) then follows the sheath amplitude apart from slowly varying logarithms. With a moving sheath edge the cost is larger, as part (e) shows.

The condition of slow ions can be examined with the collisionless Child law, which also links sheath width to ion current. Let \(U(x)\) be the potential drop from the plasma edge to depth \(x\) in the time-averaged sheath. Neglect the entrance energy of the ions and the charge of the electrons. The ion speed is \(\sqrt{2U/M}\), so an ion current density \(J\) has the charge density \(J\sqrt{M/2U}\), and Gauss's law becomes

\[
U''=4\pi J\sqrt{\frac M2}\,U^{-1/2}.
\]

Multiply by \(2U'\) and integrate from the edge, where \(U=U'=0\):

\[
U'^2=16\pi J\sqrt{\frac M2}\,U^{1/2}.
\]

Taking the root, separating the variables and integrating to \(x=s\), where \(U=D\), gives

\[
\frac43D^{3/4}=4\sqrt{\pi J}\left(\frac M2\right)^{1/4}s,
\qquad
J=\frac{1}{9\pi}\sqrt{\frac2M}\,\frac{D^{3/2}}{s^2}.
\]

For \(D=400\) V and \(s=5\) mm this gives \(J=0.277\) mA/cm². Dividing by the charge and the Bohm speed gives an edge density of \(6.4\times10^9\) cm⁻³. Keeping the entrance energy \(T/2\) of the ions would raise both values by about a fifth. In this model, at a given electron temperature, the sheath width and the mean voltage together thus fix the plasma density. The mean width has been used here as the distance through which the ions fall. When the sheath edge moves, the ions cross the largest width, which exceeds the mean, so these values are estimates.

The same solution has \(U\propto x^{4/3}\), hence an ion speed proportional to \(x^{2/3}\). Integrating \(dx\) over the speed gives a transit time of \(3s\) divided by the final speed, here 4.6 rf periods, or about 4 if the entrance energy is kept; across the larger width of a sheath with a moving edge it is longer, six to seven periods. The ions respond mainly to the mean field, but some spread of energy from the rf field remains.

Collisions also change the ion energies. With a rough cross section of \(10^{-14}\) cm², suited to slow ions, and the gas density from \(p/k_BT_g\), where \(p\) is the pressure and \(T_g\) the gas temperature, the ion mean free path is 10.4 mm. A fraction \(1-e^{-5/10.4}\approx0.4\) of the ions would then collide in the sheath. This is probably an overestimate, because the charge-exchange cross section falls as the ions gain energy. The value 400 eV is the collisionless one, and collisions lower the mean.

### (d) A second sheath and a changed amplitude

**Voltage across the whole reactor.** Suppose that a bare grounded electrode of equal area faces the plasma behind another sheath of mean width 5 mm, and neglect the voltage across the bulk. The same displacement current crosses both sheaths, so the second adds another \(s\) to the total vacuum-equivalent width:

\[
f_2=\frac{s}{2s+d/\varepsilon}=\frac{5}{10+1.316}=0.442 .
\]

This does not contradict part (a). The quartz and its adjacent sheath together receive \(6.316/11.316=0.558\) of the total, and the sheath receives 0.792 of that. If the grounded area is much larger, its sheath has a much larger total capacitance at comparable width and takes little voltage, and the fraction returns towards 0.792.

**Changed amplitude.** A sheath is not a capacitor of fixed thickness. Hold the ion current, electron temperature and plate fixed while the applied amplitude changes to \(V\). The Child law then requires \(s\propto D^{3/4}\), so the new width \(s'\) satisfies

\[
s'=5\ \text{mm}\left(\frac{D'}{400\ \text{V}}\right)^{3/4},\qquad
f'=\frac{s'}{s'+d/\varepsilon},
\]

where \(D'\) is the mean drop from part (c) for a sheath amplitude \(f'V\). These equations are coupled and were solved by numerical root finding:

| Applied amplitude (V) | Sheath width (mm) | Fraction | Sheath amplitude (V) |
|---|---:|---:|---:|
| 250 | 2.66 | 0.669 | 167 |
| 500 | 5.00 | 0.792 | 396 |
| 1000 | 9.00 | 0.872 | 872 |

A higher voltage widens the sheath, which lowers its capacitance and raises its share. Doubling the applied amplitude from 500 V therefore more than doubles the sheath amplitude. The result 0.792 belongs to a 5 mm sheath and is not a property of the quartz plate alone. In a real discharge the ion current also tends to change with the applied power, so the table describes one controlled comparison.

### (e) Other corrections

**Moving sheath edge.** During each cycle the electrons move in and out, and the sheath width \(s(\theta)\) oscillates. A simple model has a uniform ion density \(n_i\) and no electrons inside the sheath. The field rises linearly from zero at the edge to \(4\pi n_is\) at the surface, so the sheath drop is \(2\pi n_is^2\). The time-dependent part of the drop across the quartz is \(4\pi n_isd/\varepsilon\). The constant surface charge adds only a constant voltage. Let the sheath just close when the electrode is most positive, at \(\theta=0\). Then

\[
2\pi n_is^2+4\pi n_is\frac d\varepsilon=V_0(1-\cos\theta).
\]

With \(K=V_0/4\pi n_i\), division by \(4\pi n_i\) gives \(s^2/2+sd/\varepsilon=K(1-\cos\theta)\). The positive root is

\[
s(\theta)=-\frac d\varepsilon+\sqrt{\left(\frac d\varepsilon\right)^2+2K(1-\cos\theta)}.
\]

A numerical root search for the \(K\) that makes the mean width 5 mm gives \(n_i=1.2\times10^9\) cm⁻³. This is below the edge density of part (c), which is reasonable because accelerated ions thin out inside the sheath. The sheath drop divided by \(V_0\) is \(s^2/2K\). Its Fourier component at the rf frequency, evaluated numerically, is 0.779, against 0.792 for the fixed capacitor. The component at twice the frequency is 0.038. The mean is 0.713, which corresponds to a mean sheath drop of 356 V, about 11% below the 400 V of part (c); the collisionless ion energy falls accordingly. In this model the fixed capacitor with the mean width is thus good to about 2% for the fundamental, but the sheath voltage is not a pure sine. For a bare electrode, \(d=0\), the same equation gives a mean drop of \(V_0=500\) V, so here the plate costs about 144 V instead of 104 V. These numbers depend on the assumed uniform density. If the ion density instead falls as the ions accelerate in the time-averaged field, the same mean width gives a fraction of about 0.80, slightly above the fixed-capacitor value, a mean drop of about 380 V and a largest width of about 6.7 mm. If 5 mm were the largest width and not the mean, the fraction would be about 0.75.

**Particle currents.** The ion current is \(0.277/5.97=0.046\) of the displacement current amplitude. It charges the surface slowly, and electrons remove that charge mainly when the barrier is low. If \(V(t)=V_0\cos\omega t\) is the potential of the metal, the surface charge is \(C_q(\phi-V)+C_s\phi\). Its rate of change equals the ion current minus the electron current:

\[
(C_q+C_s)\frac{d\phi}{dt}=C_q\frac{dV}{dt}
+J\left[1-\sqrt{\frac M{2\pi}}\,e^{\phi/T}\right].
\]

The factor in front of the exponential is the ratio of the two fluxes in part (c) at \(\phi=0\). Without the bracket, this equation returns the capacitive divider. Numerical integration over 40 cycles, with the last cycle analysed, gives a fraction of 0.789, a phase lead of 1.1° over the applied voltage and a mean drop of 395 V instead of 400 V. Here the sheath capacitance is held at its mean value.

**Plasma bulk.** Take a bulk 50 mm long with the edge density of part (c) and an electron collision rate \(\nu=10^7\) s⁻¹. For fields varying as \(e^{i\omega t}\), the electron velocity obeys \((i\omega+\nu)v=-E\). The current density \(-nv\) is then \(nE/(\nu+i\omega)\). Adding it to the displacement current gives the relative permittivity

\[
\varepsilon_p=1+\frac{4\pi n}{i\omega(\nu+i\omega)}
=1-\frac{4\pi n}{\omega(\omega-i\nu)}.
\]

If \(V_0\) is now measured to the far end of the bulk, the fraction becomes \(|s/(s+d/\varepsilon+L/\varepsilon_p)|=0.794\), with \(L\) the bulk length. It rises slightly because the real part of \(\varepsilon_p\) is negative: the bulk is inductive and cancels a little of the capacitive voltage.

### The result beside a real etching discharge

The frequency and voltage are typical of capacitively coupled etching, while a pressure of 3 mTorr is at the low end for it. At a given voltage, a denser plasma has a thinner sheath. For \(s=1\) mm above the same plate, \(f=1/(1+1.316)=0.43\), and the sheath amplitude at 500 V applied is 216 V. The formula of part (c) then gives \(D\approx221\) V. Since the Child current scales as \(D^{3/2}/s^2\), the edge density must rise by a factor of \((221/400)^{3/2}\times25\approx10\), to roughly \(7\times10^{10}\) cm⁻³. Between metal and plasma edge, the assumed sheath width is thus the assumption that matters most in these examples; for the 5 mm sheath the corrections in part (e) each move the fraction by less than 0.02. For the 1 mm sheath the particle currents matter more, because the ion current is about ten times larger while the displacement current rises less than threefold. They lower the fraction by a few hundredths and \(D\) by some tens of volts, to about 190 V. By the same scaling, the density is then nearer \(5\times10^{10}\) cm⁻³. If the quoted voltage is the generator's, the second sheath must be counted too.

The mounting of the plate can also matter. An unintended vacuum gap of 0.1 mm under the whole plate adds 0.1 mm to the denominator and gives \(f=5/6.416=0.78\).

Dielectric breakdown of the plate is not a concern here. If the metal has the same mean potential as the plasma edge, the quartz carries the constant 400 V as well as its rf amplitude of 104 V. Its peak field is \(504\ \text{V}/0.5\ \text{cm}\approx0.001\) MV/cm, far below the breakdown strength of sound quartz, which is roughly some tenths of a MV/cm for plates of this kind.
